# Impurity Hopping: Resistivity Exponent from the Continuum Percolation Threshold: verification in Python

```python
"""
Result under test: for hopping between random impurities of density N with
envelope exp(-r/a), the leading density dependence of the resistivity is
    rho ~ exp(alpha / (N^(1/3) a)),  alpha = 2 r_c N^(1/3) = 1.73,
where r_c is the bond length at which random points percolate in 3D.
Symbols: x = 1/(N^(1/3) a); lengths in simulations are in units of N^(-1/3);
gamma = intrinsic hop rate; f = equilibrium occupation; energies of the small
cluster are in units of kT and measured from the chemical potential.
Network conductances are exp(-2 x r), in units of a common prefactor.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import cho_factor, cho_solve
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

rng = np.random.default_rng(7)

# ---------- Part 1: from hopping kinetics to a resistor network ----------
n_sites = 6
pos = np.vstack([[0, .5, .5], rng.random((n_sites, 3)), [1, .5, .5]])
sep = np.linalg.norm(pos[:, None] - pos[None], axis=2)
gamma = np.exp(-2 * sep / 0.35)
np.fill_diagonal(gamma, 0)
gamma[0, -1] = gamma[-1, 0] = 0      # first and last nodes are the contacts
inner = slice(1, -1)


def rates(energy):
    """Rate from node i (row) to node j (column), obeying detailed balance."""
    return gamma * np.minimum(1, np.exp(energy[:, None] - energy[None]))


def equilibrium_flux(energy):
    f = 1 / (1 + np.exp(energy))
    return f[:, None] * (1 - f[None]) * rates(energy)


def network_current(energy, bias):
    g = equilibrium_flux(energy)
    lap = np.diag(g.sum(1)) - g
    v = np.zeros(len(g))
    v[0] = bias
    v[inner] = np.linalg.solve(lap[inner, inner], g[inner, 0] * bias)
    return g[0] @ (v[0] - v)


def mean_field_current(energy, bias):
    """Steady state of the nonlinear factorized rate equations in a field."""
    w = rates(energy + bias * (0.5 - pos[:, 0]))
    n = 1 / (1 + np.exp(energy))
    for _ in range(8):
        gain, loss = n @ w, w @ (1 - n)
        flow = (1 - n) * gain - n * loss
        jac = (1 - n)[:, None] * w.T + n[:, None] * w
        jac[np.diag_indices(len(n))] = -(gain + loss)
        n[inner] -= np.linalg.solve(jac[inner, inner], flow[inner])
    return n[0] * (w[0] @ (1 - n)) - (1 - n[0]) * (n @ w[:, 0])


def many_body_current(energy, bias):
    """Steady state of the full master equation over all occupations."""
    w = rates(energy + bias * (0.5 - pos[:, 0]))
    dim = 2 ** n_sites
    gen = np.zeros((dim, dim))

    def add(old, new, rate):
        gen[new, old] += rate
        gen[old, old] -= rate

    for s in range(dim):
        for i in range(n_sites):
            full = (s >> i) & 1
            for c in (0, n_sites + 1):
                add(s, s ^ (1 << i), 0.5 * (w[i + 1, c] if full else w[c, i + 1]))
            if full:
                for j in range(n_sites):
                    if not (s >> j) & 1:
                        add(s, s ^ (1 << i) ^ (1 << j), w[i + 1, j + 1])
    gen[-1] = 1
    rhs = np.zeros(dim)
    rhs[-1] = 1
    prob = np.linalg.solve(gen, rhs)
    occ = np.array([sum(prob[s] for s in range(dim) if (s >> i) & 1)
                    for i in range(n_sites)])
    return 0.5 * (w[0, inner] @ (1 - occ) - w[inner, 0] @ occ)


bias = 1e-4
flat = np.zeros(n_sites + 2)
rough = flat.copy()
rough[inner] = rng.uniform(-2, 2, n_sites)
ratio_flat = many_body_current(flat, bias) / network_current(flat, bias)
ratio_mf = mean_field_current(rough, bias) / network_current(rough, bias)
ratio_mb = many_body_current(rough, bias) / network_current(rough, bias)
assert abs(ratio_flat - 1) < 1e-3    # remaining error is of order the bias
assert abs(ratio_mf - 1) < 1e-3

wide = flat.copy()
wide[inner] = rng.uniform(-15, 15, n_sites)


def pair_energy(e1, e2):
    return 0.5 * (abs(e1) + abs(e2) + abs(e1 - e2))


flux = equilibrium_flux(wide)
linked = gamma > 0
bounded = flux[linked] / (gamma * np.exp(-pair_energy(wide[:, None], wide[None])))[linked]
assert np.allclose(flux, flux.T, rtol=1e-9, atol=0)
assert bounded.min() > 0.25 - 1e-9 and bounded.max() < 1 + 1e-9


# ---------- Part 2: continuum percolation threshold ----------
def find_bonds(points, box, reach):
    i, j = cKDTree(points, boxsize=box).query_pairs(reach, output_type='ndarray').T
    d = points[i] - points[j]
    image = np.round(d / box)
    return i, j, d - box * image, (image[:, 0] != 0).astype(int)


def wrap_threshold(n, i, j, cross, weight, limit, tol=1e-3):
    """Smallest weight at which bonds form a loop around the periodic box in x.
    Two copies of the box are joined through its x face; a loop of odd winding
    connects a point to its own copy."""
    keep = np.flatnonzero(weight <= limit)
    keep = keep[np.argsort(weight[keep])]
    i, j, cross, weight = i[keep], j[keep], cross[keep], weight[keep]

    def wraps(m):
        row = np.concatenate([i[:m], i[:m] + n])
        col = np.concatenate([j[:m] + n * cross[:m], j[:m] + n * (1 - cross[:m])])
        graph = coo_matrix((np.ones(2 * m), (row, col)), shape=(2 * n, 2 * n))
        label = connected_components(graph, directed=False)[1]
        return np.any(label[:n] == label[n:])

    lo, hi = 0, len(weight)
    assert wraps(hi)
    while hi - lo > 1 and weight[hi - 1] - weight[lo] > tol:
        mid = (lo + hi) // 2
        if wraps(mid):
            hi = mid
        else:
            lo = mid
    return 0.5 * (weight[lo] + weight[hi - 1])


def sample_threshold(n):
    box = n ** (1 / 3)
    i, j, d, cross = find_bonds(rng.random((n, 3)) * box, box, 1.15)
    return wrap_threshold(n, i, j, cross, np.linalg.norm(d, axis=1), 1.15)


sizes, counts = [500, 1500, 4000], [300, 160, 110]
thresholds = [np.array([sample_threshold(n) for _ in range(c)])
              for n, c in zip(sizes, counts)]


def extrapolate(data):
    """Mean threshold is linear in its width; zero width is the infinite box."""
    mean = np.array([t.mean() for t in data])
    width = np.array([t.std(ddof=1) for t in data])
    r_inf = np.polyfit(width, mean, 1, w=np.sqrt(counts) / width)[1]
    nu_fit = -1 / (3 * np.polyfit(np.log(sizes), np.log(width), 1)[0])
    return r_inf, nu_fit


r_c, nu = extrapolate(thresholds)
boot = np.array([extrapolate([rng.choice(t, len(t)) for t in thresholds])
                 for _ in range(200)])
r_err, nu_err = boot.std(axis=0)
alpha, bonds_per_site = 2 * r_c, 4 * np.pi / 3 * r_c ** 3
assert abs(alpha - 1.73) < 0.03
assert 0.65 < nu < 1.2

# ---------- Part 3: arsenic donors in silicon, rough typical inputs ----------
m_t, m_l, eps_r, binding, temp = 0.19, 0.92, 11.7, 0.054, 20.0   # binding in eV
dens_hi, dens_lo = 5e17, 2e17                                    # cm^-3
kT = const.k * temp / const.e                                    # eV


def decay_nm(mass):
    return 1e9 * const.hbar / np.sqrt(2 * mass * const.m_e * binding * const.e)


a_t, a_l = decay_nm(m_t), decay_nm(m_l)
a_iso = decay_nm((m_t ** 2 * m_l) ** (1 / 3))
space_hi, space_lo = [1e7 * d ** (-1 / 3) for d in (dens_hi, dens_lo)]   # nm
x_hi, x_lo = space_hi / a_iso, space_lo / a_iso
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r * 1e-9)         # eV nm
spread = coulomb / space_hi          # full width of the site-energy band, eV

# thresholds with one valley, six valleys, and random site energies
n_mid, trials, reach = 1500, 60, 1.45
box_mid = n_mid ** (1 / 3)
table = []
mean_pair = []
for _ in range(trials):
    i, j, d, cross = find_bonds(rng.random((n_mid, 3)) * box_mid, box_mid, reach)
    r = np.linalg.norm(d, axis=1)
    valley = a_iso * np.sqrt((r[:, None] ** 2 - d ** 2) / a_t ** 2 + d ** 2 / a_l ** 2)
    e = rng.uniform(-0.5, 0.5, n_mid) * spread / kT
    e_pair = pair_energy(e[i], e[j])
    mean_pair.append(e_pair.mean())
    complete = reach * a_iso / a_t
    table.append([wrap_threshold(n_mid, i, j, cross, w, lim) for w, lim in (
        (r, reach), (valley[:, 2], complete), (valley.min(axis=1), complete),
        (r + e_pair / (2 * x_hi), reach))])
w_iso, w_one, w_six, w_energy = np.mean(table, axis=0)
mean_pair = np.mean(mean_pair)
energy_shift = 2 * x_hi * (w_energy - w_iso)
valley_shift = 2 * x_hi * (w_six - w_iso)
assert abs(w_one - w_iso) < 0.06     # box shape changes under the rescaling
assert abs(mean_pair / (5 * spread / (12 * kT)) - 1) < 0.03
assert 0.75 < energy_shift / mean_pair < 1.1

# ---------- Part 4: Kirchhoff equations of the full random network ----------
CAP = np.exp(11)   # far better conductors than critical are shorts; keeps digits


def conductivity(g, dx):
    """Dissipation per volume in a unit field, periodic box, density one.
    A tiny leak to ground fixes the potential of isolated clusters."""
    n = len(g)
    lap = -g
    lap[np.diag_indices(n)] = g.sum(1) + 1e-8
    v = cho_solve(cho_factor(lap, lower=True, overwrite_a=True, check_finite=False),
                  -(g * dx).sum(1))
    return 0.5 * np.sum(g * (dx + v[:, None] - v[None]) ** 2) / n


def scaled_conductance(dist, x):
    g = np.minimum(np.exp(-2 * x * (dist - r_c)), CAP)
    np.fill_diagonal(g, 0)
    return g


xs = np.array([5.0, x_hi, x_lo, 16.0])
n_net, n_samples = 1500, 8
ln_rho, own_threshold, averaged = [], [], []
for sample in range(n_samples):
    pts = rng.random((n_net, 3)) * box_mid
    i, j, d, cross = find_bonds(pts, box_mid, 1.15)
    r_w = wrap_threshold(n_net, i, j, cross, np.linalg.norm(d, axis=1), 1.15, 1e-4)
    own_threshold.append(r_w)
    diff = pts[:, None] - pts[None]
    diff -= box_mid * np.round(diff / box_mid)
    dist = np.sqrt((diff ** 2).sum(2))
    dx = diff[:, :, 0].copy()
    averaged.append(0.5 * np.sum(np.exp(-2 * xs[0] * dist) * dx ** 2) / n_net)
    ln_rho.append([2 * x * r_c - np.log(conductivity(scaled_conductance(dist, x), dx))
                   for x in xs])
    if sample == 0:
        g = scaled_conductance(dist, x_lo)
        offset = 2 * x_lo * (dist - r_w)
        base = ln_rho[0][2] - 2 * x_lo * r_c
        cut_change = -np.log(conductivity(np.where(offset > 5, 0, g), dx)) - base
        shorted = np.where(offset < -5, CAP, g)
        np.fill_diagonal(shorted, 0)
        short_change = -np.log(conductivity(shorted, dx)) - base
        overlap = np.minimum(g * (dist / r_c) ** 2, CAP)
        overlap_change = (-np.log(conductivity(overlap, dx)) - base
                          - 2 * np.log(x_lo * r_c))
ln_rho, own_threshold = np.array(ln_rho), np.array(own_threshold)
mean_ln = ln_rho.mean(axis=0)
raw_slope = (mean_ln[3] - mean_ln[1]) / (xs[3] - xs[1])
slope = raw_slope - nu * np.log(xs[3] / xs[1]) / (xs[3] - xs[1])
rest = (ln_rho - 2 * own_threshold[:, None] * xs).mean(axis=0)
power = (rest[3] - rest[1]) / np.log(xs[3] / xs[1])


def average_rate_sigma(x):
    return 16 * np.pi / (2 * x) ** 5


assert abs(np.mean(averaged) / average_rate_sigma(xs[0]) - 1) < 0.1
assert np.all(mean_ln > -np.log(average_rate_sigma(xs)))
assert abs(slope - alpha) < 0.12     # finite box and finite x
assert 0 < power < 2.5
assert abs(cut_change) < 0.5 and abs(short_change) < 0.5
assert abs(overlap_change + 2 * np.log(x_lo * r_c)) < 0.5

# ---------- Part 5: numbers of the example ----------
exp_hi, exp_lo = alpha * x_hi, alpha * x_lo
hop_nm = r_c * space_hi
ln_ratio_net = mean_ln[2] - mean_ln[1] + np.log(space_lo / space_hi)
overlap_meV = 1e3 * 2 / 3 * coulomb / a_iso * (hop_nm / a_iso) * np.exp(-hop_nm / a_iso)
field_limit = kT / (hop_nm * 1e-7)
T_band = (binding - 5 * spread / 12) / exp_hi * const.e / const.k
T_vrh = spread / exp_hi * const.e / const.k
assert T_vrh < temp < T_band

print(f"many-body/network current, equal energies: {ratio_flat:.5f}")
print(f"factorized/network current, energies within 2 kT: {ratio_mf:.5f}")
print(f"many-body/network current, energies within 2 kT: {ratio_mb:.4f}")
print(f"flux/(gamma exp(-eps_ij/kT)), min and max: {bounded.min():.3f} {bounded.max():.3f}")
for n, c, t in zip(sizes, counts, thresholds):
    print(f"{n} points, {c} samples: threshold mean {t.mean():.4f}, "
          f"width {t.std(ddof=1):.4f} N^(-1/3)")
print(f"r_c extrapolated: {r_c:.4f} +- {r_err:.4f} N^(-1/3)")
print(f"bonds per site B_c: {bonds_per_site:.3f}")
print(f"alpha = 2 r_c N^(1/3): {alpha:.3f} +- {2 * r_err:.3f}")
print(f"correlation-length exponent nu: {nu:.2f} +- {nu_err:.2f}")
print(f"Kirchhoff networks: {n_samples} samples of {n_net} sites")
for k, x in enumerate(xs):
    print(f"x = {x:.2f}: ln rho network {mean_ln[k]:.2f}, averaged rates "
          f"{-np.log(average_rate_sigma(x)):.2f}, alpha x {alpha * x:.2f}")
print(f"slope of ln rho, x from {xs[1]:.2f} to {xs[3]:.0f}: {raw_slope:.3f}")
print(f"same slope less the nu ln x prefactor: {slope:.3f}")
print(f"effective prefactor power in these samples: {power:.2f}")
print(f"ln rho change, bonds above critical exponent + 5 cut: {cut_change:+.3f}")
print(f"ln rho change, bonds below critical exponent - 5 shorted: {short_change:+.3f}")
print(f"Si:As rough inputs: binding {1e3 * binding:.0f} meV, m_t {m_t}, m_l {m_l}, "
      f"eps_r {eps_r}")
print(f"temperature {temp:.0f} K, kT {1e3 * kT:.3f} meV")
print(f"decay lengths: transverse {a_t:.3f}, longitudinal {a_l:.3f}, mean {a_iso:.3f} nm")
print(f"densities: {dens_hi:.1e} and {dens_lo:.1e} cm^-3")
print(f"spacings N^(-1/3): {space_hi:.2f} and {space_lo:.2f} nm")
print(f"N^(1/3) a: {1 / x_hi:.4f} and {1 / x_lo:.4f}")
print(f"critical hop length: {hop_nm:.2f} and {r_c * space_lo:.2f} nm")
print(f"exponents alpha/(N^(1/3) a): {exp_hi:.2f} and {exp_lo:.2f}")
print(f"resistivity ratio, exponential alone: {np.exp(exp_lo - exp_hi):.0f}")
print(f"resistivity ratio, solved networks: {np.exp(ln_ratio_net):.0f}")
print("neglected effects (higher density unless stated):")
print(f"one-valley / isotropic threshold: {w_one / w_iso:.3f}")
print(f"six-valley / isotropic threshold: {w_six / w_iso:.3f}")
print(f"six-valley change of exponent: {valley_shift:+.2f}")
print(f"Coulomb energy width: {1e3 * spread:.2f} meV")
print(f"energy term in exponent: percolation {energy_shift:.2f}, mean {mean_pair:.2f}")
print(f"hydrogenic overlap factor, ln rho change at lower density: {overlap_change:+.2f}")
print(f"estimate -2 ln(r_c/a) at lower density: {-2 * np.log(x_lo * r_c):+.2f}")
print(f"overlap energy at critical hop: {overlap_meV:.3f} meV")
print(f"field where e E r_c = kT: {field_limit:.0f} V/cm")
print(f"band conduction takes over near (exponents only): {T_band:.0f} K")
print(f"variable-range hopping sets in near (exponent alpha x alone): {T_vrh:.1f} K")
print("verified")
```

Printed output:

```
many-body/network current, equal energies: 0.99998
factorized/network current, energies within 2 kT: 0.99999
many-body/network current, energies within 2 kT: 0.9949
flux/(gamma exp(-eps_ij/kT)), min and max: 0.302 1.000
500 points, 300 samples: threshold mean 0.8882, width 0.0302 N^(-1/3)
1500 points, 160 samples: threshold mean 0.8808, width 0.0181 N^(-1/3)
4000 points, 110 samples: threshold mean 0.8774, width 0.0125 N^(-1/3)
r_c extrapolated: 0.8697 +- 0.0028 N^(-1/3)
bonds per site B_c: 2.756
alpha = 2 r_c N^(1/3): 1.739 +- 0.006
correlation-length exponent nu: 0.79 +- 0.07
Kirchhoff networks: 8 samples of 1500 sites
x = 5.00: ln rho network 10.01, averaged rates 7.60, alpha x 8.70
x = 8.50: ln rho network 16.60, averaged rates 10.25, alpha x 14.79
x = 11.54: ln rho network 22.10, averaged rates 11.78, alpha x 20.08
x = 16.00: ln rho network 30.05, averaged rates 13.41, alpha x 27.83
slope of ln rho, x from 8.50 to 16: 1.793
same slope less the nu ln x prefactor: 1.727
effective prefactor power in these samples: 0.50
ln rho change, bonds above critical exponent + 5 cut: +0.014
ln rho change, bonds below critical exponent - 5 shorted: -0.010
Si:As rough inputs: binding 54 meV, m_t 0.19, m_l 0.92, eps_r 11.7
temperature 20 K, kT 1.723 meV
decay lengths: transverse 1.927, longitudinal 0.876, mean 1.482 nm
densities: 5.0e+17 and 2.0e+17 cm^-3
spacings N^(-1/3): 12.60 and 17.10 nm
N^(1/3) a: 0.1176 and 0.0866
critical hop length: 10.96 and 14.87 nm
exponents alpha/(N^(1/3) a): 14.79 and 20.08
resistivity ratio, exponential alone: 197
resistivity ratio, solved networks: 332
neglected effects (higher density unless stated):
one-valley / isotropic threshold: 0.990
six-valley / isotropic threshold: 0.836
six-valley change of exponent: -2.45
Coulomb energy width: 9.77 meV
energy term in exponent: percolation 2.24, mean 2.36
hydrogenic overlap factor, ln rho change at lower density: -4.69
estimate -2 ln(r_c/a) at lower density: -4.61
overlap energy at critical hop: 0.251 meV
field where e E r_c = kT: 1573 V/cm
band conduction takes over near (exponents only): 39 K
variable-range hopping sets in near (exponent alpha x alone): 7.7 K
verified
```
